**Intergrain diffusion coefficient of a cubic grain array**

The program tests $D=G\delta a^2/e^2$, where $G$ is the junction conductance for both spins, $\delta$ the level spacing of a grain with both spins counted, $a$ the period and $e$ the elementary charge. It asserts that the conductivity of a solved resistor network equals $G/a$, and that the mean square displacement from the time-dependent balance equation gives the same $D$ as the Einstein relation. For two grains with random quantum coupling, it asserts that the hop rate from time evolution agrees within 10 per cent with $G\delta/e^2$, where $G$ comes from transmission, and with the golden rule; the output shows 1.514, 1.519 and 1.571 in units of the one-spin spacing over $\hbar$. Further assertions cover the thermal smoothing of a level ladder, the levels of a hard-wall box, charge relaxation, the lattice sum for the charging energy, barrier transmission and a random network. For round parameters in the rough regime of degenerate indium tin oxide, the output gives $D=0.637$ cm²/s at a conductivity of 100 S/cm. For hard grain walls and an assumed standard deviation of 0.5 in $\ln G$, the computed corrections to $D$ from grain resistance, grain surface, temperature and unequal junctions are each below 10 per cent. The last one depends strongly on the assumed spread, which for the barrier used here corresponds to only about 0.1 nm of boundary thickness; a spread of 0.2 nm would lower the network conductance to about 0.7 of the mean. Interference between hops is not computed.

## Check in Python

```python
# Result under test: in a simple cubic array of metallic grains the intergrain
# diffusion coefficient is D = G * delta * a^2 / e^2, where
#   G     = conductance of one junction (both spins),
#   delta = mean level spacing of one grain (both spins counted),
#   a     = period of the array, e = elementary charge.
# The example is a film in the rough regime of degenerate indium tin oxide.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.optimize import brentq
from scipy.sparse import coo_matrix, diags
from scipy.sparse.linalg import expm_multiply, spsolve
from scipy.special import expit, i0e

e, hbar, kB = const.e, const.hbar, const.k
rng = np.random.default_rng(7)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


def laplacian(first, second, weight, size):
    links = coo_matrix((weight, (first, second)), shape=(size, size)).tocsr()
    links = links + links.T
    return (diags(np.asarray(links.sum(axis=1)).ravel()) - links).tocsc()


# ---------------------------------------------------------------- inputs
period, side = 20e-9, 19e-9              # m
gap = period - side                      # boundary thickness, m
density = 5e26                           # electrons per m^3 inside a grain
mass = 0.35 * const.m_e                  # mass at the Fermi level
G = 2e-4                                 # S
grain_mobility = 40e-4                   # m^2/Vs
permittivity = 9.0                       # of the boundary, relative
temperature = 300.0                      # K
spread_time = 10e-12                     # s
kT = kB * temperature

# ---------------------------------------------------------------- formula chain
k_fermi = (3 * np.pi**2 * density) ** (1 / 3)
E_fermi = (hbar * k_fermi) ** 2 / (2 * mass)
grain_dos = mass * k_fermi / (np.pi * hbar) ** 2      # per J per m^3
delta = 1 / (grain_dos * side**3)
sigma = G / period
array_dos = 1 / (delta * period**3)
D = G * delta * period**2 / e**2
hop_rate = G * delta / e**2

# ---------------------------------------------------------------- Kirchhoff network
def network_conductivity(gz, gx, gy):
    """Conductivity between plates; gz has one more layer than gx and gy."""
    n = gx.shape[0]
    node = np.arange(n**3).reshape(n, n, n)
    first = np.concatenate([node.ravel(), node.ravel(), node[:-1].ravel()])
    second = np.concatenate([np.roll(node, -1, 1).ravel(),
                             np.roll(node, -1, 2).ravel(), node[1:].ravel()])
    weight = np.concatenate([gx.ravel(), gy.ravel(), gz[1:-1].ravel()])
    plate = np.zeros((n, n, n))
    plate[0] += gz[0]
    plate[-1] += gz[-1]
    source = np.zeros((n, n, n))
    source[0] = gz[0]                    # lower plate at 1 V, upper at 0 V
    matrix = laplacian(first, second, weight, n**3) + diags(plate.ravel())
    volt = spsolve(matrix.tocsc(), source.ravel()).reshape(n, n, n)
    current = np.sum(gz[0] * (1 - volt[0]))
    return current * (n + 1) * period / (n * period) ** 2


n = 12
sigma_network = network_conductivity(np.full((n + 1, n, n), G),
                                     np.full((n, n, n), G),
                                     np.full((n, n, n), G))
assert abs(sigma_network / sigma - 1) < 1e-8

# Unequal junctions: solved network against effective-medium theory
width = 0.5                              # standard deviation of ln(conductance)
gz = G * rng.lognormal(0, width, (n + 1, n, n))
gx = G * rng.lognormal(0, width, (n, n, n))
gy = G * rng.lognormal(0, width, (n, n, n))
G_random = network_conductivity(gz, gx, gy) * period
G_medium = brentq(lambda g: np.mean((gz - g) / (gz + 2 * g)), G / 10, G * 10)
assert abs(G_random / G_medium - 1) < 0.03   # finite sample and plate effects
random_ratio = G_random / gz.mean()

# ---------------------------------------------------------------- spreading in time
n = 23
node = np.arange(n**3).reshape(n, n, n)
first = np.concatenate([node[:-1].ravel(), node[:, :-1].ravel(),
                        node[:, :, :-1].ravel()])
second = np.concatenate([node[1:].ravel(), node[:, 1:].ravel(),
                         node[:, :, 1:].ravel()])
lattice = laplacian(first, second, np.ones(first.size), n**3)
start = np.zeros(n**3)
start[node[n // 2, n // 2, n // 2]] = 1.0
# flow = G * (difference of chemical potential) / e^2, potential = delta * number
later = expm_multiply(-(G / e**2) * delta * spread_time * lattice, start)
axis = (np.arange(n) - n // 2) * period
r2 = axis[:, None, None]**2 + axis[None, :, None]**2 + axis[None, None, :]**2
mean_r2 = np.sum(later.reshape(n, n, n) * r2)
D_spread = mean_r2 / (6 * spread_time)
D_einstein = sigma_network / (e**2 * array_dos)
assert abs(D_spread / D_einstein - 1) < 1e-4
assert abs(D_spread / D - 1) < 1e-4

# Density wave ten periods long, and the same wave carrying net charge
ring_nodes = np.arange(10)
ring = laplacian(ring_nodes, np.roll(ring_nodes, -1), np.ones(10), 10).toarray()
slow_wave = hop_rate * np.sort(np.linalg.eigvalsh(ring))[1]
q = 2 * np.pi / (10 * period)
wave_ratio = slow_wave / (D * q**2)
assert abs(wave_ratio - (np.sin(q * period / 2) / (q * period / 2))**2) < 1e-8
C = permittivity * const.epsilon_0 * side**2 / gap
charge_matrix = G * ring @ (np.linalg.pinv(ring) / C + np.eye(10) * delta / e**2)
charge_rate = np.sort(np.linalg.eigvals(charge_matrix).real)[1]
assert abs(charge_rate / (G / C + D * q**2) - 1) < 0.01

# ---------------------------------------------------------------- level ladder
ladder = np.arange(-200, 201)            # equally spaced levels, spacing 1


def ladder_response(mu, thermal):
    f = expit((mu - ladder) / thermal)
    return np.sum(f * (1 - f)) / thermal


warm = [ladder_response(mu, 0.5) for mu in np.linspace(0, 1, 11)]
cold = [ladder_response(mu, 0.05) for mu in np.linspace(0, 1, 11)]
assert max(abs(np.array(warm) - 1)) < 0.005
assert max(abs(np.array(cold) - 1)) > 0.5    # the smooth law fails when cold

# ---------------------------------------------------------------- quantum junction
# Two grains, random spin-conserving coupling; hbar = e = one-spin spacing = 1.
M, coupling, bath = 500, 0.5, 6.0
levels = np.arange(M) - (M - 1) / 2
W = coupling * (rng.normal(size=(M, M)) + 1j * rng.normal(size=(M, M))) / np.sqrt(2)
H = np.zeros((2 * M, 2 * M), complex)
H[:M, :M] = np.diag(levels)
H[M:, M:] = np.diag(levels)
H[:M, M:] = W
H[M:, :M] = W.conj().T
energy, vectors = np.linalg.eigh(H)
left, right = vectors[:M], vectors[M:]
middle = np.abs(levels) < 60


def imbalance(time):
    amplitude = (vectors * np.exp(-1j * energy * time)) @ left[middle].conj().T
    prob = np.abs(amplitude) ** 2
    return (prob[:M].sum() - prob[M:].sum()) / middle.sum()


rate_dynamic = np.log(imbalance(0.1) / imbalance(0.4)) / (2 * 0.3)
transmission = np.mean([
    bath**2 * np.sum(np.abs((left / (E - energy + 0.5j * bath))
                            @ right.conj().T) ** 2)
    for E in np.linspace(-60, 60, 13)])
# each grain is fed through a contact of transmission 2*pi*bath, in series
junction_T = 1 / (1 / transmission - 2 / (2 * np.pi * bath))
G_quantum = 2 * junction_T / (2 * np.pi)     # two spins
delta_quantum = 0.5                          # both spins counted
rate_from_G = G_quantum * delta_quantum
rate_golden = 2 * np.pi * coupling**2
# tolerance: finite band, finite sample and finite number of levels
assert abs(rate_dynamic / rate_from_G - 1) < 0.10
assert abs(rate_dynamic / rate_golden - 1) < 0.10

# ---------------------------------------------------------------- levels of a hard box
box_unit = (np.pi * hbar / side) ** 2 / (2 * mass)
m2 = np.arange(1, 36) ** 2
box = box_unit * (m2[:, None, None] + m2[None, :, None] + m2[None, None, :]).ravel()
electrons = density * side**3
# the root is sought in units of the Fermi energy, so that it is of order one
mu_box = E_fermi * brentq(
    lambda x: 2 * expit((x * E_fermi - box) / kT).sum() - electrons, 0.5, 1.6)
f_box = expit((mu_box - box) / kT)
assert abs(2 * f_box.sum() / electrons - 1) < 1e-8
delta_box = kT / (2 * np.sum(f_box * (1 - f_box)))
R = np.sqrt(mu_box / box_unit)
smooth_dos = (4 * np.pi * R**2 - 6 * np.pi * R + 6) / (8 * R * box_unit)
assert abs(delta_box * smooth_dos - 1) < 0.01
assert abs(delta_box / delta - 1) < 0.10     # hard walls shift the bulk spacing by under 10 %

# ---------------------------------------------------------------- thermal degeneracy
EF, kTe = E_fermi / e, kT / e                # eV
u = np.linspace(0, np.sqrt(EF + 1.5), 40001)  # energy = u^2


def band_number(mu):
    return trapezoid(2 * u**2 * expit((mu - u**2) / kTe), u)


mu_T = brentq(lambda mu: band_number(mu) - 2 / 3 * EF**1.5, 0.5 * EF, 1.5 * EF)
f_T = expit((mu_T - u**2) / kTe)
dos_ratio = trapezoid(2 * u**2 * f_T * (1 - f_T) / kTe, u) / np.sqrt(EF)
assert abs(dos_ratio - (1 - np.pi**2 / 12 * (kTe / EF) ** 2)) < 2e-4

# ---------------------------------------------------------------- charging energy
# diagonal of the inverse capacitance matrix of the infinite array, times C
inverse_C = quad(lambda t: i0e(2 * t) ** 3, 0, 50, limit=200)[0]
inverse_C += quad(lambda t: i0e(2 * t) ** 3, 50, np.inf, limit=200)[0]
phase = 2 * np.pi * (np.arange(80) + 0.5) / 80
lam = 2 - 2 * np.cos(phase)
grid_sum = np.mean(1 / (lam[:, None, None] + lam[None, :, None] + lam[None, None, :]))
assert abs(grid_sum / inverse_C - 1) < 0.015  # finite momentum grid
E_charge = e**2 / 2 * inverse_C / C

# ---------------------------------------------------------------- boundary barrier
def wave_number(energy_eV):
    return np.sqrt(2 * mass * e * (energy_eV + 0j)) / hbar


def barrier_T(E, top):
    kappa = wave_number(top - E)
    ratio = (np.sinh(kappa * gap) ** 2 / (top - E)).real
    return 1 / (1 + top**2 * ratio / (4 * E))


def barrier_G(height, thermal):
    top = EF + height
    upper = EF + 1.5 if thermal else EF
    E = np.linspace(1e-7, upper, 30001)
    fill = expit((EF - E) / kTe) if thermal else 1.0
    channels = side**2 * mass * e / (2 * np.pi * hbar**2)   # per eV, one spin
    return 2 * e**2 / const.h * channels * trapezoid(barrier_T(E, top) * fill, E)


height = brentq(lambda h: barrier_G(h, False) - G, 0.0123, 3.0)
barrier_ratio = barrier_G(height, True) / G
E_test, top_test = 0.8 * EF, EF + height
k1, k2 = wave_number(E_test), wave_number(top_test - E_test)
grow, fall = np.exp(k2 * gap), np.exp(-k2 * gap)
match = np.array([[1, -1, -1, 0], [-1j * k1 / k2, -1, 1, 0],
                  [0, grow, fall, -1], [0, grow, -fall, -1j * k1 / k2]])
waves = np.linalg.solve(match, np.array([-1, -1j * k1 / k2, 0, 0]))
assert abs(abs(waves[3]) ** 2 / barrier_T(E_test, top_test) - 1) < 1e-8

# ---------------------------------------------------------------- other neglected effects
G_grain = density * e * grain_mobility * side
series_ratio = 1 / (1 + G / G_grain)
D_grain = density * grain_mobility / (e * grain_dos)
grain_relaxation = np.pi**2 * D_grain / side**2
mean_density = density * (side / period) ** 3
mobility = sigma / (e * mean_density)
D_classical = mobility * kT / e

# ---------------------------------------------------------------- output
print("INPUTS (round, rough ITO regime)")
show("period a", period * 1e9, "nm")
show("grain side", side * 1e9, "nm")
show("boundary thickness", gap * 1e9, "nm")
show("electron density in grain", density * 1e-6, "cm^-3")
show("Fermi-level mass", mass / const.m_e, "electron masses")
show("junction conductance G", G * 1e3, "mS")
show("mobility inside grain", grain_mobility * 1e4, "cm2/Vs")
show("boundary relative permittivity", permittivity)
show("temperature", temperature, "K")
print("RESULTS")
show("Fermi wave number", k_fermi * 1e-9, "nm^-1")
show("Fermi energy (parabolic band)", EF, "eV")
show("density of states in grain", grain_dos * e * 1e-6, "eV^-1 cm^-3")
show("level spacing delta", delta / e * 1e3, "meV")
show("array density of states", array_dos * e * 1e-6, "eV^-1 cm^-3")
show("conductivity G/a", sigma / 100, "S/cm")
show("conductivity, solved network", sigma_network / 100, "S/cm")
show("hop rate to one neighbour", hop_rate, "s^-1")
show("D from G delta a^2/e^2", D * 1e4, "cm2/s")
show("D in SI", D, "m2/s")
show("D from spreading in time", D_spread * 1e4, "cm2/s")
show("spreading time", spread_time * 1e12, "ps")
show("rms distance after that time", np.sqrt(mean_r2) * 1e9, "nm")
show("mean electron density of film", mean_density * 1e-6, "cm^-3")
show("effective mobility", mobility * 1e4, "cm2/Vs")
show("mobility*kT/e (wrong here)", D_classical * 1e4, "cm2/s")
print("QUANTUM JUNCTION (rates in one-spin spacing/hbar)")
show("rms coupling / one-spin spacing", coupling)
show("hop rate from time evolution", rate_dynamic)
show("hop rate from G delta/e^2", rate_from_G)
show("hop rate from golden rule", rate_golden)
print("NEGLECTED EFFECTS")
show("kT", kTe * 1e3, "meV")
show("kT/delta", kT / delta)
show("G/(2e^2/h)", G / (2 * e**2 / const.h))
show("grain conductance", G_grain * 1e3, "mS")
show("conductivity factor, grain in series", series_ratio)
show("D inside grain", D_grain * 1e4, "cm2/s")
show("grain relaxation / total hop rate", grain_relaxation / (6 * hop_rate))
show("delta of hard box at 300 K", delta_box / e * 1e3, "meV")
show("hard-box delta / bulk delta", delta_box / delta)
show("dn/dmu at 300 K / at 0 K", dos_ratio, "", 5)
show("junction capacitance (ideal plates)", C * 1e18, "aF")
show("charging energy (ideal plates)", E_charge / e * 1e3, "meV")
show("charging energy / kT (ideal plates)", E_charge / kT)
show("charge relaxation, wave of 10a (ideal plates)", charge_rate, "s^-1")
show("diffusive decay, wave of 10a", slow_wave, "s^-1")
show("that decay / D q^2", wave_ratio)
show("barrier above Fermi level", height, "eV")
show("barrier G at 300 K / at 0 K", barrier_ratio)
show("spread of ln G in random network", width)
show("random network G / mean G", random_ratio)
show("field for kT/e per period", kT / (e * period) * 1e-5, "kV/cm")
print("no test failed")
```

Output:

```
INPUTS (round, rough ITO regime)
period a: 20 nm
grain side: 19 nm
boundary thickness: 1 nm
electron density in grain: 5e+20 cm^-3
Fermi-level mass: 0.35 electron masses
junction conductance G: 0.2 mS
mobility inside grain: 40 cm2/Vs
boundary relative permittivity: 9
temperature: 300 K
RESULTS
Fermi wave number: 2.455 nm^-1
Fermi energy (parabolic band): 0.6563 eV
density of states in grain: 1.143e+21 eV^-1 cm^-3
level spacing delta: 0.1276 meV
array density of states: 9.798e+20 eV^-1 cm^-3
conductivity G/a: 100 S/cm
conductivity, solved network: 100 S/cm
hop rate to one neighbour: 1.593e+11 s^-1
D from G delta a^2/e^2: 0.637 cm2/s
D in SI: 6.37e-05 m2/s
D from spreading in time: 0.637 cm2/s
spreading time: 10 ps
rms distance after that time: 61.82 nm
mean electron density of film: 4.287e+20 cm^-3
effective mobility: 1.456 cm2/Vs
mobility*kT/e (wrong here): 0.03764 cm2/s
QUANTUM JUNCTION (rates in one-spin spacing/hbar)
rms coupling / one-spin spacing: 0.5
hop rate from time evolution: 1.514
hop rate from G delta/e^2: 1.519
hop rate from golden rule: 1.571
NEGLECTED EFFECTS
kT: 25.85 meV
kT/delta: 202.6
G/(2e^2/h): 2.581
grain conductance: 6.088 mS
conductivity factor, grain in series: 0.9682
D inside grain: 17.5 cm2/s
grain relaxation / total hop rate: 50.07
delta of hard box at 300 K: 0.1342 meV
hard-box delta / bulk delta: 1.052
dn/dmu at 300 K / at 0 K: 0.99872
junction capacitance (ideal plates): 28.77 aF
charging energy (ideal plates): 0.7038 meV
charging energy / kT (ideal plates): 0.02722
charge relaxation, wave of 10a (ideal plates): 7.013e+12 s^-1
diffusive decay, wave of 10a: 6.083e+10 s^-1
that decay / D q^2: 0.9675
barrier above Fermi level: 0.5388 eV
barrier G at 300 K / at 0 K: 1.019
spread of ln G in random network: 0.5
random network G / mean G: 0.9234
field for kT/e per period: 12.93 kV/cm
no test failed
```
